# Diffusive Resistance of an Elliptical Constriction Between Two Half-Spaces: verification in Python

```python
# Result under test: an elliptical opening (semi-axes a > b) in a thin insulating
# plane between two identical half-spaces of resistivity rho has resistance
#     R = rho K(k) / (pi a),   k^2 = 1 - b^2/a^2,
# K = complete elliptic integral of the first kind (scipy takes m = k^2).
# lam = ellipsoidal coordinate, zero on the opening; phi = potential of one
# half-space, 1 on the opening and 0 far away. Tests of the ellipse use
# lengths in units of a and resistances in units of rho/a. The cylinder test
# uses lengths in units of the cylinder radius.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipk, ellipkinc, jn_zeros, j0


def resistance(rho, a, b):
    return rho * ellipk(1 - (b / a)**2) / (np.pi * a)


def ellipsoidal(p, a, b):
    x, y, z = p
    A, B = a*a, b*b
    coeffs = [1, A + B - x*x - y*y - z*z,
              A*B - x*x*B - y*y*A - z*z*(A + B), -z*z*A*B]
    return max(np.roots(coeffs).real)


def potential(p, a, b):
    lam = max(ellipsoidal(p, a, b), 0.0)
    m = 1 - (b / a)**2
    return ellipkinc(np.arctan2(a, np.sqrt(lam)), m) / ellipk(m)


def grad_and_laplacian(f, p, h=1e-3):
    p = np.array(p, float)
    grad, lap = np.zeros(3), 0.0
    for i in range(3):
        d = np.zeros(3)
        d[i] = h
        up, down = f(p + d), f(p - d)
        grad[i] = (up - down) / (2*h)
        lap += (up - 2*f(p) + down) / h**2
    return grad, lap


def boundary_elements(b, n, film=0.0):
    """Solve for the unknown current density on a 1 x b ellipse.
    film = specific interface resistance / (rho a). Returns R a / rho."""
    s = np.sin(np.linspace(0, np.pi/2, n + 1))
    x1, x2, y1, y2 = [], [], [], []
    for j in range(n):
        mid = (s[j] + s[j+1]) / 2
        width = np.sqrt(1 - mid**2)
        for i in range(n):
            x1.append(width*s[i])
            x2.append(width*s[i+1])
            y1.append(b*s[j])
            y2.append(b*s[j+1])
    x1, x2, y1, y2 = map(np.array, (x1, x2, y1, y2))
    xc, yc = (x1 + x2)/2, (y1 + y2)/2

    def corner(X, Y):
        return X*np.arcsinh(Y/np.abs(X)) + Y*np.arcsinh(X/np.abs(Y))

    M = np.zeros((n*n, n*n))
    for sx in (1, -1):
        for sy in (1, -1):
            px, py = sx*xc[:, None], sy*yc[:, None]
            M += (corner(x2 - px, y2 - py) - corner(x1 - px, y2 - py)
                  - corner(x2 - px, y1 - py) + corner(x1 - px, y1 - py))
    M = M/(2*np.pi) + film/2*np.eye(n*n)
    density = np.linalg.solve(M, np.ones(n*n))
    return 2 / (4*np.sum(density*(x2 - x1)*(y2 - y1)))


# --- ellipsoidal coordinate, Laplace equation, heating identity ---
at, bt = 1.0, 0.4
for p in ([0.5, 0.3, 0.6], [1.2, 0.2, 0.5], [0.3, 0.9, 0.8]):
    lam = ellipsoidal(p, at, bt)
    den = np.array([at**2 + lam, bt**2 + lam, lam])
    S = np.sum(np.array(p)**2 / den**2)
    g, lap = grad_and_laplacian(lambda q: ellipsoidal(q, at, bt), p)
    assert abs(g @ g / (4/S) - 1) < 1e-4
    assert abs(lap / (2/S*np.sum(1/den)) - 1) < 1e-4
    g, lap = grad_and_laplacian(lambda q: potential(q, at, bt), p)
    assert abs(lap) < 1e-4
    # potential measured from the opening: laplacian(psi^2) = 2 |grad psi|^2
    _, lap2 = grad_and_laplacian(lambda q: (1 - potential(q, at, bt))**2, p)
    assert abs(lap2 - 2*(g @ g)) < 1e-4

# --- boundary conditions on the plane ---
Kt = ellipk(1 - (bt/at)**2)
dz = 1e-4
for x, y in ((0.0, 0.0), (0.5, 0.1), (0.2, 0.3)):
    w = 1 - (x/at)**2 - (y/bt)**2
    slope = (1 - potential([x, y, dz], at, bt)) / dz
    assert abs(slope*Kt*bt*np.sqrt(w) - 1) < 2e-3
for x, y in ((1.5, 0.0), (0.3, 0.8)):
    slope = (potential([x, y, dz], at, bt) - potential([x, y, 0], at, bt)) / dz
    assert abs(slope) < 2e-3

# --- current through a hemisphere by quadrature ---
nodes, weights = np.polynomial.legendre.leggauss(12)
radius, dr, current = 2.0, 1e-3, 0.0
for c, wt in zip((nodes + 1)/2, weights/2):
    for az in 2*np.pi*(np.arange(24) + 0.5)/24:
        sn = np.sqrt(1 - c*c)
        u = np.array([sn*np.cos(az), sn*np.sin(az), c])
        fall = (potential((radius - dr)*u, at, bt)
                - potential((radius + dr)*u, at, bt)) / (2*dr)
        current += wt*2*np.pi/24*radius**2*fall
R_flux = 2/current
assert abs(R_flux/resistance(1, at, bt) - 1) < 1e-4


# --- integral form, mean invariance, slit limit, equal-area comparison ---
def j_integral(a, b):
    f = lambda t: 1/np.sqrt((t*t + a*a)*(t*t + b*b))
    return quad(f, 0, 1)[0] + quad(f, 1, np.inf)[0]


def agm(a, b):
    for _ in range(30):
        a, b = (a + b)/2, np.sqrt(a*b)
    return a


for b in (0.9, 0.5, 0.25, 0.1):
    assert abs(j_integral(1, b) - ellipk(1 - b*b)) < 1e-7
    assert abs(j_integral(1, b) - j_integral((1 + b)/2, np.sqrt(b))) < 1e-7
    assert abs(resistance(1, 1, b)*2*agm(1, b) - 1) < 1e-10
    assert resistance(1, 1, b) < 1/(2*np.sqrt(b))
assert abs(resistance(1, 1, 1) - 0.5) < 1e-12
assert abs(j_integral(1, 0.01)/np.log(400) - 1) < 1e-3

# --- boundary-element solution, no assumed current profile ---
# 1 % tolerance: finite panels and a stepped rim
bem = {}
for b in (0.6, 0.25):
    bem[b] = boundary_elements(b, 24)
    assert abs(bem[b]/resistance(1, 1, b) - 1) < 0.01
bem_coarse = boundary_elements(0.25, 12)

# --- Sharvin resistance 4 rho l/(3 A): count states in a periodic unit box ---
nF = 40.3
kF = 2*np.pi*nF
q = np.arange(-41, 42)**2
modes = np.sum(q[:, None] + q[None, :] < nF**2)
states = 2*np.sum(q[:, None, None] + q[None, :, None] + q[None, None, :] < nF**2)
rho_l = const.hbar*kF/(states*const.e**2)
# 2 % tolerance: lattice counting noise
assert abs(const.h/(2*const.e**2*modes)/(4*rho_l/3) - 1) < 0.02

# --- regular part of a central point source in an insulated cylinder ---
alpha = jn_zeros(1, 600)
norm = j0(alpha)**2


def regular_part(u):
    return np.sum(np.exp(-alpha*u)/(alpha*norm)) - u - 1/(2*u)


g0 = (4*regular_part(0.02) - regular_part(0.04))/3
eps = 0.1
disc = np.sum(np.sin(alpha*eps)**2/(alpha**3*eps**2*norm))
disc += 1/(4*eps**2*(alpha[-1] + np.pi/2))   # averaged tail of the series
# tolerance: finite disc size enters at order eps^2
assert abs(disc - np.pi/(4*eps) - g0) < 0.02

# --- worked example, SI units inside ---
rho, mfp = 1.7e-8, 40e-9
a, b = 1.0e-6, 0.25e-6
pillar_radius, pillar_height = 20e-6, 20e-6
I, T = 10e-3, 293.15
film_rc = 3e-16
temp_coeff, hot_rise = 0.0039, 80.0
area = np.pi*a*b
m = 1 - (b/a)**2
R = resistance(rho, a, b)
R_circle = rho/(2*np.sqrt(a*b))
R_slit = rho*np.log(4*a/b)/(np.pi*a)
R_sharvin = 4*rho*mfp/(3*area)
dR_width = 2*rho*g0/(np.pi*pillar_radius)
height_sum = np.sum((1 - np.tanh(alpha*pillar_height/pillar_radius))/(alpha*norm))
dR_height = -2*rho*height_sum/(np.pi*pillar_radius)
R_pillars = rho*2*pillar_height/(np.pi*pillar_radius**2)
film = film_rc/(rho*a)
dR_film = (boundary_elements(b/a, 24, film) - bem[0.25])*rho/a
film_bound = film_rc/area
assert dR_film > film_bound
V = I*R
lorenz = np.pi**2/3*(const.k/const.e)**2
dT = V**2/(8*lorenz*T)
R_hot = R*(1 + temp_coeff*hot_rise)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Resistivity, rough Cu value", rho*1e8, "uohm cm", ".2f")
show("Mean free path, rough Cu value", mfp*1e9, "nm", ".0f")
show("Semi-axis a", a*1e6, "um", ".2f")
show("Semi-axis b", b*1e6, "um", ".2f")
show("Pillar diameter", 2*pillar_radius*1e6, "um", ".0f")
show("Height of each pillar", pillar_height*1e6, "um", ".0f")
show("Current", I*1e3, "mA", ".1f")
show("k^2", m)
show("k", np.sqrt(m))
show("K(k)", ellipk(m), "", ".5f")
show("Arithmetic-geometric mean of a and b", agm(a, b)*1e6, "um")
show("Constriction resistance R", R*1e3, "mohm", ".3f")
show("R of one side", R*500, "mohm", ".3f")
show("Equal-area circle radius", np.sqrt(a*b)*1e6, "um", ".3f")
show("Equal-area circle resistance", R_circle*1e3, "mohm", ".3f")
show("Circle excess over ellipse", 100*(R_circle/R - 1), "%", ".2f")
show("Slit estimate, ln(4a/b) for K", R_slit*1e3, "mohm", ".3f")
show("Opening area", area*1e12, "um^2")
show("Voltage across constriction", V*1e3, "mV")
show("Mean current density", I/area*1e-10, "MA/cm2", ".3f")
show("Current density at centre", I/(2*area)*1e-10, "MA/cm2", ".3f")
for ratio in (1.0, 0.5, 0.25, 0.1):
    show(f"R a/rho at b/a = {ratio:g}", resistance(1, 1, ratio), "", ".5f")
show("Hemisphere-flux R a/rho at b/a = 0.4", R_flux, "", ".5f")
show("Formula R a/rho at b/a = 0.4", resistance(1, at, bt), "", ".5f")
show("Boundary elements R a/rho, b/a = 0.25, 144 panels", bem_coarse, "", ".5f")
show("Boundary elements R a/rho, b/a = 0.25, 576 panels", bem[0.25], "", ".5f")
show("Boundary elements R a/rho, b/a = 0.6, 576 panels", bem[0.6], "", ".5f")
show("Formula R a/rho at b/a = 0.6", resistance(1, 1, 0.6), "", ".5f")
show("Mean free path / b", mfp/b, "", ".3f")
show("Sharvin term", R_sharvin*1e3, "mohm", ".3f")
show("Sharvin term / R", 100*R_sharvin/R, "%", ".2f")
show("Cylinder regular part g0", g0)
show("Finite pillar width, opening on axis, changes R by", dR_width*1e3, "mohm", ".3f")
show("Finite width change / R, opening on axis", 100*dR_width/R, "%", ".2f")
show("Finite pillar height, opening on axis, changes R by", dR_height*1e3, "mohm", ".5f")
show("Bulk resistance of both pillars", R_pillars*1e3, "mohm", ".3f")
show("Interface specific resistance, rough", film_rc*1e4, "ohm cm2", ".1e")
show("Interface adds, boundary elements", dR_film*1e3, "mohm", ".2f")
show("Interface lower bound r_c/area", film_bound*1e3, "mohm", ".3f")
show("Interface addition / R", 100*dR_film/R, "%", ".1f")
show("Temperature coefficient, rough", temp_coeff, "1/K")
show("R at 100 C (80 K above 20 C)", R_hot*1e3, "mohm", ".2f")
show("Increase of R at 100 C", 100*(R_hot/R - 1), "%", ".1f")
show("Lorenz number", lorenz, "V^2/K^2", ".3e")
show("Self-heating at the opening", dT*1e3, "mK", ".3f")
print("checks complete")
```

Printed output:

```
Resistivity, rough Cu value: 1.70 uohm cm
Mean free path, rough Cu value: 40 nm
Semi-axis a: 1.00 um
Semi-axis b: 0.25 um
Pillar diameter: 40 um
Height of each pillar: 20 um
Current: 10.0 mA
k^2: 0.9375
k: 0.9682
K(k): 2.80121
Arithmetic-geometric mean of a and b: 0.5608 um
Constriction resistance R: 15.158 mohm
R of one side: 7.579 mohm
Equal-area circle radius: 0.500 um
Equal-area circle resistance: 17.000 mohm
Circle excess over ellipse: 12.15 %
Slit estimate, ln(4a/b) for K: 15.003 mohm
Opening area: 0.7854 um^2
Voltage across constriction: 0.1516 mV
Mean current density: 1.273 MA/cm2
Current density at centre: 0.637 MA/cm2
R a/rho at b/a = 1: 0.50000
R a/rho at b/a = 0.5: 0.68644
R a/rho at b/a = 0.25: 0.89165
R a/rho at b/a = 0.1: 1.17636
Hemisphere-flux R a/rho at b/a = 0.4: 0.75098
Formula R a/rho at b/a = 0.4: 0.75098
Boundary elements R a/rho, b/a = 0.25, 144 panels: 0.89489
Boundary elements R a/rho, b/a = 0.25, 576 panels: 0.89305
Boundary elements R a/rho, b/a = 0.6, 576 panels: 0.63580
Formula R a/rho at b/a = 0.6: 0.63512
Mean free path / b: 0.160
Sharvin term: 1.154 mohm
Sharvin term / R: 7.62 %
Cylinder regular part g0: -1.1068
Finite pillar width, opening on axis, changes R by: -0.599 mohm
Finite width change / R, opening on axis: -3.95 %
Finite pillar height, opening on axis, changes R by: -0.00082 mohm
Bulk resistance of both pillars: 0.541 mohm
Interface specific resistance, rough: 3.0e-12 ohm cm2
Interface adds, boundary elements: 0.58 mohm
Interface lower bound r_c/area: 0.382 mohm
Interface addition / R: 3.8 %
Temperature coefficient, rough: 0.0039 1/K
R at 100 C (80 K above 20 C): 19.89 mohm
Increase of R at 100 C: 31.2 %
Lorenz number: 2.443e-08 V^2/K^2
Self-heating at the opening: 0.401 mK
checks complete
```
